# Why a periodic zone-centre calculation gives the TO, not LO, frequency: a numerical check

```python
# Result under test (Hartree atomic units): a cell-periodic q=0 calculation (G=0 Coulomb
# term omitted) has zero macroscopic field and, in a cubic diatomic crystal, gives w_TO
# three times. The q->0 longitudinal limit is w_LO^2 = w_TO^2 + 4 pi Zs^2/(eps Om mu);
# generally C_NA = (4 pi/Om)(n.Zs)(n.Zs)/(n.eps.n), n = q/|q|.
# Model: rocksalt, cubic edge a, cell volume Om, ions +-Z, nearest-neighbour core repulsion
# B exp(-r/rho), massless anion shell (charge Y, spring k, polarizability alpha = Y^2/k).
# Zs Born charge, eps / eps0 clamped / relaxed-ion dielectric constant, mu reduced mass.
# Particles of a cell: 0 cation, 1 anion core, 2 anion shell.
import numpy as np
from scipy.special import erfc
from scipy.constants import physical_constants as pc, m_e, alpha as fine
pi = np.pi; norm = np.linalg.norm; I3 = np.eye(3); Q0 = np.zeros(3)
CM = pc['hartree-inverse meter relationship'][0]/100
U = pc['atomic mass constant'][0]/m_e
a, Z, Y, alpha, rho, m1, m2 = 10.0, 1.0, -2.0, 10.0, 0.5, 20.0, 40.0
k = Y*Y/alpha; r0 = a/2; M1, M2 = m1*U, m2*U; mu = M1*M2/(M1+M2)
fcc = a/2*np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]]); Om = abs(np.linalg.det(fcc))
ETA, RC, GC = 0.3, 18.0, 3.4; C = 2*ETA/np.sqrt(pi)   # Ewald parameters

def grid(n):
    ax = [np.arange(-int(m), int(m)+1) for m in n]
    return np.stack(np.meshgrid(*ax, indexing='ij'), -1).reshape(-1, 3)
def lattices(cell):
    b = 2*pi*np.linalg.inv(cell).T
    R = grid(np.ceil(RC*norm(b, axis=1)/(2*pi)+0.5)) @ cell
    G = grid(np.ceil(GC*norm(cell, axis=1)/(2*pi))+1) @ b
    return R, G[norm(G, axis=1) < GC+0.3]
def crystal(cell0, N):
    c = cell0.sum(0)/2
    pos = np.array([t+n*cell0[0] for n in range(N) for t in (Q0, c, c)])
    cell = cell0.copy(); cell[0] *= N
    return cell, pos

def energy_forces(cell, pos, B):
    n = len(pos); kind = np.arange(n) % 3; ion = 2*(np.arange(n)//3)+(kind > 0)
    ch = np.array([Z, -Z-Y, Y])[kind]; R, G = lattices(cell); V = abs(np.linalg.det(cell))
    d = pos[:, None]-pos[None]; d = d-np.round(d @ np.linalg.inv(cell)) @ cell
    rv = d[:, :, None, :]+R[None, None]; r = norm(rv, axis=-1)
    same = (ion[:, None] == ion[None])[:, :, None] & (r < 1)   # no intra-ion Coulomb
    rs = np.where(same, 1.0, r); x2 = (ETA*r)**2; ec = erfc(ETA*rs)
    v = np.where(same, -C*(1-x2/3+x2**2/10-x2**3/42), ec/rs)
    w = np.where(same, C*ETA**2*(2/3-0.4*x2+x2**2/7), -ec/rs**3-C*np.exp(-x2)/rs**2)
    qq = (ch[:, None]*ch[None])[:, :, None]; v = qq*v; w = qq*w
    ks = (kind[:, None]+kind[None])[:, :, None]
    phi = np.where((ks == 1) & (r < 0.6*a), B*np.exp(-r/rho), 0.0)
    sp = same & (ks == 3)
    v = v+phi+np.where(sp, 0.5*k*r*r, 0.0); w = w-phi/(rho*rs)+np.where(sp, k, 0.0)
    E = 0.5*v.sum(); F = -np.einsum('ijr,ijra->ia', w, rv)
    g2 = (G**2).sum(1); G = G[g2 > 1e-12]; g2 = g2[g2 > 1e-12]
    wt = np.exp(-g2/(4*ETA**2))/g2; ph = np.exp(1j*pos @ G.T); S = ch @ ph
    E += 2*pi/V*(wt*abs(S)**2).sum()
    F += 4*pi/V*ch[:, None]*((wt*np.imag(S.conj()*ph)) @ G)
    return E, F

def fd_blocks(cell0, N, B, h=0.002):   # force constants cell 0 - cell n by finite differences
    cell, pos = crystal(cell0, N); H = np.zeros((N, 9, 9))
    for i in range(9):
        p, m = pos.copy(), pos.copy(); p[i//3, i % 3] += h; m[i//3, i % 3] -= h
        H[:, i, :] = -(energy_forces(cell, p, B)[1]-energy_forces(cell, m, B)[1]).reshape(N, 9)/(2*h)
    return H

def dipole_tensor(cell, x, q, keepG0=True):   # sum_R grad grad (1/r) at x-R, times exp(iqR)
    R, G = lattices(cell); V = abs(np.linalg.det(cell))
    rv = x-R; r = norm(rv, axis=1); ok = r > 1e-8; rv, r, ph = rv[ok], r[ok], np.exp(1j*R[ok] @ q)
    ec, ex = erfc(ETA*r), np.exp(-(ETA*r)**2)
    f1 = -ec/r**3-C*ex/r**2; f2 = 2*ec/r**3+2*C*ex/r**2+2*ETA**2*C*ex
    T = np.einsum('r,ra,rb->ab', ph*(f2-f1)/r**2, rv, rv)+I3*(ph*f1).sum()
    if not keepG0: G = G[norm(G, axis=1) > 1e-9]
    K = G+q; k2 = (K**2).sum(1); K = K[k2 > 1e-14]; k2 = k2[k2 > 1e-14]
    T = T-4*pi/V*np.einsum('g,ga,gb->ab', np.exp(1j*K @ x-k2/(4*ETA**2))/k2, K, K)
    return T+(2/3*C*ETA**2*I3 if norm(x) < 1e-8 else 0)

def hessian_q(cell, q, B, Zi=Z, keepG0=True):
    c = cell.sum(0)/2; tau = [Q0, c, c]; ch = [Zi, -Zi-Y, Y]; H = np.zeros((3, 3, 3, 3), complex)
    R = lattices(cell)[0]
    for i in range(3):
        for j in range(3):
            x = tau[i]-tau[j]
            H[i, :, j, :] -= ch[i]*ch[j]*dipole_tensor(cell, x, q, keepG0)
            H[i, :, i, :] += ch[i]*ch[j]*dipole_tensor(cell, x, Q0)
            if i+j == 1:
                for Rn in R[norm(x-R, axis=1) < 0.6*a]:
                    r = norm(x-Rn); e = (x-Rn)/r; p = B*np.exp(-r/rho)
                    P = (p/rho**2+p/(rho*r))*np.outer(e, e)-p/(rho*r)*I3
                    H[i, :, j, :] -= P*np.exp(1j*Rn @ q); H[i, :, i, :] += P
            if i+j == 3:
                H[i, :, j, :] -= k*I3; H[i, :, i, :] += k*I3
    return H.reshape(9, 9)

sm = np.sqrt(np.repeat([M1, M2], 3))
def cores(H): return H[:6, :6]-H[:6, 6:] @ np.linalg.solve(H[6:, 6:], H[6:, :6])
def optical(Cc):   # optical frequencies (cm^-1) and relative displacement of the top mode
    D = Cc/np.outer(sm, sm); w2, v = np.linalg.eigh((D+D.conj().T)/2); u = v[:, -1]/sm
    return np.sqrt(w2[3:])*CM, u[:3]-u[3:]
def response(H, V):   # Born charges and dielectric tensors from their definitions
    s = np.linalg.inv(H[6:, 6:])
    Zs = [Z*I3-Y*s @ H[6:, :3], (-Z-Y)*I3-Y*s @ H[6:, 3:6]]
    f = np.vstack([(-Z-Y)*I3, Y*I3])
    return Zs, I3+4*pi/V*Y*Y*s, I3+4*pi/V*f.T @ np.linalg.solve(H[3:, 3:], f)
def trap(g, n): return np.prod(np.where(abs(g) == np.array(n), 0.5, 1.0), axis=1)
def show(w): return " ".join(f"{x:.2f}" for x in w)

# Ewald code against a direct Evjen sum; forces against energy differences
cell, pos = crystal(fcc, 1)
Mad = -energy_forces(cell, pos, 0.0)[0]*r0/Z**2
g = grid([20]*3); g = g[abs(g).sum(1) > 0]
assert abs(Mad+(trap(g, [20]*3)*(-1.0)**g.sum(1)/norm(g, axis=1)).sum()) < 1e-5
p1 = -Mad*Z**2/(6*r0**2); p2 = -p1/rho; B = -p1*rho*np.exp(r0/rho)
pr = pos+0.02*np.random.default_rng(1).uniform(-1, 1, pos.shape); F = energy_forces(cell, pr, B)[1]
for i in range(9):
    dp = np.zeros(9); dp[i] = 1e-4; dp = dp.reshape(3, 3)
    assert abs((energy_forces(cell, pr+dp, B)[0]-energy_forces(cell, pr-dp, B)[0])/2e-4+F.flat[i]) < 1e-7

# closed forms
x = 4*pi*alpha/(3*Om); eps = (1+2*x)/(1-x); Zs = Z*(eps+2)/3
Ksr = 2*(p2+2*p1/r0); Kdip = 4*pi*Z*Zs/(3*Om); KT = Ksr-Kdip; dK = 4*pi*Zs**2/(eps*Om)
wT, wL = np.sqrt(KT/mu), np.sqrt((KT+dK)/mu); eps0 = eps+4*pi*Zs**2/(Om*KT)
print(f"a = {a} bohr, r0 = {r0} bohr, Omega = {Om:.1f} bohr^3")
print(f"Z = {Z} e, Y = {Y} e, alpha = {alpha} bohr^3, k = {k} Ha/bohr^2, rho = {rho} bohr")
print(f"masses {m1} u, {m2} u; mu = {mu/U:.4f} u = {mu:.1f} m_e")
print(f"Madelung M = {Mad:.6f}, B = {B:.3f} Ha")
print(f"phi' = {p1:.6f} Ha/bohr, phi'' = {p2:.6f} Ha/bohr^2")
print(f"x = {x:.6f}, eps_inf = {eps:.5f}, Z* = {Zs:.5f} e, eps0 = {eps0:.4f}")
print(f"K_sr = {Ksr:.6f}, 4piZZ*/3Om = {Kdip:.6f}, K_TO = {KT:.6f} Ha/bohr^2")
print(f"4piZ*^2/(eps Om) = {dK:.6f}, K_LO = {KT+dK:.6f} Ha/bohr^2")
print(f"w_TO = {wT:.5e} Ha = {wT*CM:.2f} cm^-1")
print(f"w_LO = {wL:.5e} Ha = {wL*CM:.2f} cm^-1")
print(f"w_LO - w_TO = {(wL-wT)*CM:.2f} cm^-1, w_LO/c = {wL*fine:.2e} bohr^-1")
print(f"LO field per displacement -4piZ*/(eps Om) = {-dK/Zs:.6f} a.u./bohr")
wT *= CM; wL *= CM

# frozen phonon from periodic total energies, shell relaxed
def relaxed(u):
    p = pos.copy(); p[0] += u
    for _ in range(16): p[2] += energy_forces(cell, p, B)[1][2]/k
    return energy_forces(cell, p, B)[0]
E0 = relaxed(Q0); h = 0.005
for n in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    e = np.array(n)/norm(n); Kf = (relaxed(h*e)+relaxed(-h*e)-2*E0)/h**2
    assert abs(Kf/KT-1) < 2e-4   # anharmonic error of the finite step
    print(f"frozen phonon along {n}: K = {Kf:.6f} Ha/bohr^2, w = {np.sqrt(Kf/mu)*CM:.2f} cm^-1")
H0 = fd_blocks(fcc, 1, B)[0]; Zt, et, e0t = response(H0, Om); w = optical(cores(H0))[0]
assert np.allclose(w, wT, rtol=1e-4) and np.allclose(Zt[0], Zs*I3, atol=1e-5)
assert np.allclose(Zt[0]+Zt[1], 0, atol=1e-5) and np.allclose(et, eps*I3, atol=1e-5)
assert np.allclose(e0t, eps0*I3, atol=1e-3)
print("primitive-cell Gamma optical modes:", show(w), "cm^-1")
print(f"from Hessian: Z*+ = {Zt[0][0,0]:.5f} e, Z*- = {Zt[1][0,0]:.5f} e")
print(f"from Hessian: eps_inf = {et[0,0]:.5f}, eps0 = {e0t[0,0]:.4f}")

# long supercell: q=0 block stays TO, q != 0 blocks carry LO
N = 16; Hn = fd_blocks(fcc, N, B); b1 = 2*pi*np.linalg.inv(fcc).T[0]; top = []
for m in range(4):
    Hq = np.einsum('n,nij->ij', np.exp(2j*pi*m*np.arange(N)/N), Hn)
    assert abs(Hq-hessian_q(fcc, m*b1/N, B)).max() < 1e-5
    w = optical(cores(Hq))[0]; top.append(w[2])
    if m == 0: assert np.allclose(w, wT, rtol=1e-4)
    print(f"{N}-cell supercell m={m}, q = {m*norm(b1)/N:.4f} bohr^-1:", show(w), "cm^-1")
wx = np.sqrt(np.polyfit(np.array([1., 4, 9]), np.array(top[1:])**2, 2)[-1])
assert abs(wx/wL-1) < 1e-3   # remainder of the extrapolation is of order q^6
print(f"supercell top mode extrapolated to q->0: {wx:.1f} cm^-1")

# small finite q
qs = 1e-3; print(f"small q = {qs} bohr^-1")
for n in ([1, 0, 0], [1, 1, 0], [1, 1, 1], [1, 2, 3]):
    e = np.array(n)/norm(n); w, u = optical(cores(hessian_q(fcc, qs*e, B)))
    assert np.allclose(w, [wT, wT, wL], rtol=5e-5) and abs(u @ e)/norm(u) > 0.9999
    print(f"q along {n}:", show(w), "cm^-1")
assert abs((w[2]/w[0])**2/(e0t[0, 0]/et[0, 0])-1) < 3e-4
print(f"LST: (wLO/wTO)^2 = {(w[2]/w[0])**2:.4f}, eps0/eps_inf = {e0t[0,0]/et[0,0]:.4f}")
w = optical(cores(hessian_q(fcc, qs*e, B, keepG0=False)))[0]
assert np.allclose(w, wT, rtol=5e-5); print("same q, G=0 term removed:", show(w), "cm^-1")
w = optical(cores(hessian_q(fcc, qs*e, B, Zi=0.0)))[0]
assert np.allclose(w, np.sqrt(Ksr/mu)*CM, rtol=5e-5); print("same q, Z = 0:", show(w), "cm^-1")

# local field at the central site of fixed z dipoles on the fcc lattice, in units of 4 pi P;
# for the periodic slab, E is the local field at the central layer minus 4 pi P/3
Tp = dipole_tensor(fcc, Q0, Q0).real[2, 2]*Om/(4*pi); assert abs(Tp-1/3) < 1e-8
print(f"local field/(4piP), periodic Ewald sum: {Tp:.5f}")
for name, L, Hh in (("needle", 10, 1000), ("cube", 30, 30), ("slab", 200, 4)):
    g = grid([L, L, Hh]); g = g[(g.sum(1) % 2 == 0) & (abs(g).sum(1) > 0)]
    rv = g*a/2; r = norm(rv, axis=1)
    loc = (trap(g, [L, L, Hh])*(3*rv[:, 2]**2-r*r)/r**5).sum()*Om/(4*pi)
    form = 1/3-4*np.arctan(L*L/(Hh*np.sqrt(2*L*L+Hh*Hh)))/(2*pi)
    assert abs(loc-form) < 1e-3
    print(f"local field/(4piP), {name} half-sizes {L},{L},{Hh} (a/2): sum {loc:.4f}, formula {form:.4f}")
for layers in (18, 90):
    sc = np.diag([a, a, layers*a/2])
    st = [a/2*np.array([(i+l) % 2, i, l]) for l in range(-4, 5) for i in (0, 1)]
    Ein = sum(dipole_tensor(sc, -s, Q0).real[2, 2] for s in st)*Om/(4*pi)-1/3
    assert abs(Ein+(1-9/layers)) < 1e-6
    print(f"periodic 9-layer slab, filling f = {9/layers:.2f}: E/(4piP) = {Ein:.5f}")

# tetragonal strain: general nonanalytic term (q directions are Cartesian)
ca = 0.98; tet = fcc*np.array([1, 1, ca]); Vt = Om*ca
Ht = fd_blocks(tet, 1, B)[0]; assert abs(Ht-hessian_q(tet, Q0, B)).max() < 1e-5
Zt, et, _ = response(Ht, Vt); wG = optical(cores(Ht))[0]; res = []
print(f"c/a = {ca}: Z*xx = {Zt[0][0,0]:.4f} e, Z*zz = {Zt[0][2,2]:.4f} e")
print(f"c/a = {ca}: eps_xx = {et[0,0]:.4f}, eps_zz = {et[2,2]:.4f}")
print("strained Gamma modes:", show(wG), "cm^-1")
for n in ([1, 0, 0], [0, 0, 1], [1, 0, 1]):
    e = np.array(n)/norm(n); v = np.concatenate([e @ Zt[0], e @ Zt[1]])
    wna = optical(cores(Ht)+4*pi/Vt*np.outer(v, v)/(e @ et @ e))[0]
    w = optical(cores(hessian_q(tet, qs*e, B)))[0]; res.append(w)
    assert np.allclose(w, wna, rtol=1e-4)
    print(f"strained, q along {n}:", show(w), "cm^-1")
assert np.allclose(res[0][:2], wG[1:], rtol=1e-4) and np.allclose(res[1][:2], wG[:2], rtol=1e-4)
assert min(abs(res[2][1]-wG)) > 1.0   # oblique mixed mode matches no Gamma value
print("PASS")
```

Printed output:

```
a = 10.0 bohr, r0 = 5.0 bohr, Omega = 250.0 bohr^3
Z = 1.0 e, Y = -2.0 e, alpha = 10.0 bohr^3, k = 0.4 Ha/bohr^2, rho = 0.5 bohr
masses 20.0 u, 40.0 u; mu = 13.3333 u = 24305.2 m_e
Madelung M = 1.747565, B = 128.309 Ha
phi' = -0.011650 Ha/bohr, phi'' = 0.023301 Ha/bohr^2
x = 0.167552, eps_inf = 1.60383, Z* = 1.20128 e, eps0 = 5.8324
K_sr = 0.037281, 4piZZ*/3Om = 0.020128, K_TO = 0.017154 Ha/bohr^2
4piZ*^2/(eps Om) = 0.045227, K_LO = 0.062381 Ha/bohr^2
w_TO = 8.40100e-04 Ha = 184.38 cm^-1
w_LO = 1.60205e-03 Ha = 351.61 cm^-1
w_LO - w_TO = 167.23 cm^-1, w_LO/c = 1.17e-05 bohr^-1
LO field per displacement -4piZ*/(eps Om) = -0.037649 a.u./bohr
frozen phonon along [1, 0, 0]: K = 0.017154 Ha/bohr^2, w = 184.38 cm^-1
frozen phonon along [1, 1, 0]: K = 0.017154 Ha/bohr^2, w = 184.38 cm^-1
frozen phonon along [1, 1, 1]: K = 0.017154 Ha/bohr^2, w = 184.38 cm^-1
primitive-cell Gamma optical modes: 184.38 184.38 184.38 cm^-1
from Hessian: Z*+ = 1.20128 e, Z*- = -1.20128 e
from Hessian: eps_inf = 1.60383, eps0 = 5.8324
16-cell supercell m=0, q = 0.0000 bohr^-1: 184.38 184.38 184.38 cm^-1
16-cell supercell m=1, q = 0.0680 bohr^-1: 184.18 184.18 350.30 cm^-1
16-cell supercell m=2, q = 0.1360 bohr^-1: 183.55 183.55 346.39 cm^-1
16-cell supercell m=3, q = 0.2041 bohr^-1: 182.45 182.45 339.98 cm^-1
supercell top mode extrapolated to q->0: 351.6 cm^-1
small q = 0.001 bohr^-1
q along [1, 0, 0]: 184.38 184.38 351.61 cm^-1
q along [1, 1, 0]: 184.38 184.38 351.61 cm^-1
q along [1, 1, 1]: 184.38 184.38 351.61 cm^-1
q along [1, 2, 3]: 184.38 184.38 351.61 cm^-1
LST: (wLO/wTO)^2 = 3.6366, eps0/eps_inf = 3.6365
same q, G=0 term removed: 184.38 184.38 184.38 cm^-1
same q, Z = 0: 271.82 271.82 271.82 cm^-1
local field/(4piP), periodic Ewald sum: 0.33333
local field/(4piP), needle half-sizes 10,10,1000 (a/2): sum 0.3333, formula 0.3333
local field/(4piP), cube half-sizes 30,30,30 (a/2): sum -0.0000, formula 0.0000
local field/(4piP), slab half-sizes 200,200,4 (a/2): sum -0.6487, formula -0.6487
periodic 9-layer slab, filling f = 0.50: E/(4piP) = -0.50000
periodic 9-layer slab, filling f = 0.10: E/(4piP) = -0.90000
c/a = 0.98: Z*xx = 1.1926 e, Z*zz = 1.2339 e
c/a = 0.98: eps_xx = 1.6148, eps_zz = 1.6267
strained Gamma modes: 183.36 183.36 217.97 cm^-1
strained, q along [1, 0, 0]: 183.36 217.97 350.94 cm^-1
strained, q along [0, 0, 1]: 183.36 183.36 377.70 cm^-1
strained, q along [1, 0, 1]: 183.36 199.53 365.61 cm^-1
PASS
```
